Why a filled reservoir restores quantum-dot gain within picoseconds

**What goes wrong with slow gain**

A pulse passing through an optical amplifier uses up carriers, because each photon it gains costs an electron–hole pair. If the gain has not returned when the next pulse arrives, that pulse is amplified less, and its height depends on the data that preceded it. In an amplifier whose gain follows the total carrier density, the missing carriers must come from the current, and this takes about a carrier lifetime, roughly from a hundred picoseconds under strong pumping to a nanosecond. At 10 GHz the next pulse arrives after 100 ps.

A quantum-dot amplifier can avoid this delay because its gain comes from a few confined states, while most of its carriers wait in the wetting layer, a thin quantum well connected to the dots. A pulse partly empties the confined states; the wetting layer refills them in picoseconds. The total carrier number is still too low, but the gain hardly shows it.

A small dot population beside a large layer does not by itself guarantee this. The layer must be filled, capture must be fast, the dot level must be deep, and the current must replace what a pulse train removes.

**The model and its conventions**

Let S be the number of dot places per area, two per dot, and f their mean occupation. Electrons and holes are given the same f, so the gain is proportional to the inversion 2f − 1. Let n be the density of reservoir pairs, T_w their lifetime, T_d the lifetime of a pair in a dot, and P the injected pair flux. These are mean-field equations: they follow average occupations in a thin slice of the device.

Each empty place captures a pair at the rate Cn. Escape is fixed by the requirement that capture and escape cancel in thermal equilibrium. Measure energy from the reservoir edge and let the dot level lie at −Δ. For a two-dimensional electron gas with mass m and two spins,

n = [m/(πħ²)] ∫₀^∞ dE / {1 + exp[(E − μ)/kT]} = n_T ln[1 + exp(μ/kT)],

n_T = m kT/(πħ²).

Solving for the chemical potential μ gives exp(μ/kT) = exp(n/n_T) − 1. The dot has f/(1 − f) = exp[(μ + Δ)/kT]. If escape occurs at the rate Cnρ per filled place, equilibrium requires 1 − f = ρf, hence

ρ = (1 − f)/f = exp(−Δ/kT) / [exp(n/n_T) − 1].

A deep level and a full reservoir both make escape weak. Out of equilibrium the same rates give

R = Cn[(1 − f) − ρf],

df/dt = R − f/T_d,

dn/dt = P − n/T_w − SR.

The factor S converts a rate per place into a rate per area.

The example takes one layer of InAs dots in GaAs near 1.3 µm at 300 K, with rough typical values: S = 1.0×10¹¹ cm⁻², n = 1.0×10¹² cm⁻², a capture time 1/(Cn) = 1.0 ps at that density, Δ = 0.15 eV, T_w = 1000 ps and T_d = 800 ps. With electron mass 0.067 m_e, n_T = 0.72×10¹² cm⁻² and ρ = 1.0×10⁻³.

**What the pulse removes**

Let φ be the photon flux and σ the cross-section of a place. Stimulated emission minus absorption changes f at the rate −σφ(2f − 1), so

d(2f − 1)/dt = −2σφ(2f − 1).

For a pulse much shorter than the capture time, integration gives

2f₁ − 1 = (2f₀ − 1)e^(−s), s = 2σ∫φ dt,

where 0 and 1 mean before and after the pulse. However strong the pulse, f₁ stays above one half, because emission and absorption balance at transparency. The number of pairs removed per area is

D = S(f₀ − f₁) = S(f₀ − ½)(1 − e^(−s)).

For s = 1 and f₀ = 0.9977,

D = 0.100 × 0.4977 × 0.632 = 0.0315, in units of 10¹² cm⁻².

The inversion falls from 0.995 to 0.366, a loss of 63%. The same pairs amount to 3.1% of the reservoir density. This contrast is the advantage of a small active population: a large change of gain costs the store little.

**Why the refill is fast**

During the first picoseconds, drop escape, injection and recombination. With h = S(1 − f), the density of empty places, the rate equations become

dh/dt = −Cnh, dn/dt = −Cnh.

Each capture removes one empty place and one reservoir pair, so M = n − h is constant. To solve for h, follow the ratio h/n:

d ln(h/n)/dt = (1/h)dh/dt − (1/n)dn/dt = −Cn + Ch = −CM.

Therefore

h/n = q(t), q(t) = (h₀/n₀) exp[−C(n₀ − h₀)t],

where h₀ and n₀ are the values just after the pulse. Since n = h + M, h = q(h + M), and

h(t) = Mq(t)/[1 − q(t)].

There are three cases. If n₀ is much larger than h₀, n barely changes and h falls as exp(−Cn₀t). If n₀ = h₀, the equation is dh/dt = −Ch², with the much slower solution h = h₀/(1 + Ch₀t). If n₀ < h₀, the reservoir runs out and h₀ − n₀ places remain empty until injection supplies more pairs.

In the example h₀ = 0.0317 and n₀ = 1.00, both in 10¹² cm⁻². At 1 ps the closed form gives f = 0.882 and the full rate equations 0.881. At 5 ps they give 0.998 and 0.995; the closed form tends to complete filling because it omits escape and recombination.

The full equations return 90% of the lost gain in 2.34 ps. For a constant reservoir, df/dt = −Γ(f − f_q) with Γ = Cn(1 + ρ) + 1/T_d, where f_q is the stationary occupation. This would give ln 10/Γ = 2.30 ps. The small extra delay comes from the reservoir's 3% depletion.

Does the current do the refilling? Turning it off immediately after the pulse, with all else unchanged, gives 2.35 ps. During 2.34 ps the current would have supplied 1.125×10²¹ cm⁻² s⁻¹ × 2.34×10⁻¹² s = 2.6×10⁹ cm⁻², about 8% of the pairs removed. The first recovery is therefore paid from stored carriers; the current pays the store back later.

**Why the gain hides the reservoir's debt**

After the fast refill, f follows the slowly changing n. Setting df/dt = 0 gives

Cn(1 − f) = Cnρf + f/T_d,

f_q(n) = Cn/(Cn + Cnρ + 1/T_d).

For small losses, 1 − f_q ≈ ρ + 1/(CnT_d). Here the two terms are 0.00101 and 0.00125, so the dots are 99.8% full.

The reservoir density n₁ after the refill follows from conservation of pairs, as injection and recombination change the total little in a few picoseconds:

n₁ + Sf_q(n₁) = n₀ + Sf₁.

The result is n₁ = 0.969×10¹² cm⁻². To find the effect on f, write δn = n₀ − n₁ = 0.0315×10¹² cm⁻² and expand to first order:

δf ≈ ρ(δn/n_T) exp(n/n_T)/[exp(n/n_T) − 1] + δn/(Cn²T_d).

The first term is 5.9×10⁻⁵ and the second 3.9×10⁻⁵. Their sum, divided by the initial drop f₀ − f₁ = 0.315, is 3.1×10⁻⁴. The full equations give the same fraction 30 ps after the pulse. The slow part of the gain recovery exists, but in this model it is tiny.

The reservoir itself is not fast. With f nearly constant, SR is nearly constant too, and the equation for n gives

d(δn)/dt = −δn/T_w, δn(t) = δn(0)exp(−t/T_w).

Its 90% recovery time is T_w ln 10 = 2300 ps, which is also what the full equations give. An amplifier whose gain changed in proportion to n would need this time, about a thousand times longer than the dots.

Depth matters here. If recombination in the dot is neglected, f_q = 1/(1 + ρ) and

df = −f(1 − f) d(ln ρ),

so the rise of ρ as the reservoir drains lowers f.

The factor f(1 − f) is small for a nearly full level and reaches its maximum at f = ½. Moving the level to the reservoir edge, Δ = 0, while holding n, C and s fixed and adjusting the current to keep the initial n, leaves 3.3% of the drop unrecovered at 30 ps. That is about 100 times the fraction for the deep level. Fast capture and a large store are present in both cases; the deep level hides the store's depletion better.

**How full the reservoir must be**

The closed form also gives the time to reach a chosen number h_t of empty places. From h/n = q,

t = {1/[C(n₀ − h₀)]} ln{(h₀/n₀)(h_t + n₀ − h₀)/h_t}.

For n₀ ≫ h₀ this becomes ln(h₀/h_t)/(Cn₀): twice the reservoir density gives about half the recovery time. The full equations bear this out. In the following cases C, Δ and s are fixed, and the current is set to maintain the stated density before the pulse.

n = 0.25×10¹² cm⁻²: inversion 0.976, 90% recovery in 10.0 ps.
n = 0.50×10¹² cm⁻²: inversion 0.989, recovery in 4.8 ps.
n = 1.00×10¹² cm⁻²: inversion 0.995, recovery in 2.3 ps.
n = 2.00×10¹² cm⁻²: inversion 0.998, recovery in 1.2 ps.

The initial gain changes by about 2%, the recovery time by a factor of nearly nine. In this regime a measurement of steady gain says little about speed: current added after the gain has saturated still fills the reservoir and shortens the recovery.

At n = 0.03×10¹² cm⁻² the inversion is still 0.80, yet recovery takes 965 ps. Here h₀ = 0.035×10¹² cm⁻² exceeds n, but this count alone does not explain the delay. The pulse removed 0.025×10¹² cm⁻², and replacing 90% of that would leave n near 0.007×10¹² cm⁻². At such a density, escape and recombination hold f_q near 0.68, well below the required 0.87. The dots cannot reach the target until the current has rebuilt the reservoir. The practical condition is therefore stronger than n₀ > h₀: after giving up D pairs, the reservoir must still be able to keep the dots full.

**Pulse trains: speed is not supply**

A single pulse can use stored carriers. A long train must live on the current. In a repeating state at pulse rate B, the pairs gained and lost in one period are equal, so

P = n̄/T_w + Sf̄/T_d + BD,

n̄ = T_w(P − Sf̄/T_d − BD),

where bars are time averages. Before the train, P − Sf₀/T_d = n₀/T_w. As long as the dots remain nearly full,

n̄ ≈ n₀ − BT_wD.

The reservoir would reach zero at

B_max = n₀/(T_wD) = 1.00/(1000 ps × 0.03146) = 31.8 GHz.

Equivalently, the initial store equals 32 pulses' worth of carriers, and the current can replace that store once per reservoir lifetime. B_max marks the onset of starvation, not a sudden stop: as the inversion falls, each pulse removes fewer pairs.

Now hold the current and fluence fixed and run the train to its repeating state. At 10 GHz the predicted mean density is 1.00 − 0.315 = 0.685×10¹² cm⁻². The full equations give 0.702 just before a pulse, in the same unit. This value should lie above the mean by about D/2 = 0.016, because the reservoir drops after each pulse and climbs until the next. The inversion before each pulse is 0.993.

At 30 GHz the inversion is still 0.939, but n before a pulse has fallen to 0.129×10¹² cm⁻². The capture time 1/(Cn) has grown from 1.0 to 7.7 ps. The gain looks healthy although the reserve that made it fast is almost spent.

At 100 GHz the inversion before each pulse is 0.32. A bound follows from the requirement that pulses cannot remove more pairs than are injected, BD ≤ P. With I = 2f − 1 before the pulse, D = S(I/2)(1 − e^(−s)), so

I ≤ 2P/[BS(1 − e^(−s))] = 0.356.

Recombination in the reservoir and the dots uses about a tenth of the injected pairs and keeps the actual inversion below it. Escape only returns pairs to the reservoir, so it does not enter this balance. Picosecond capture cannot lift this limit, because C does not appear in it.

**From a slice to an amplifier**

Pulses grow along the device and deplete its output end most. In the pulse's moving frame, a slice that has already seen scaled fluence s′ has gain g₀e^(−s′), where g₀ is the initial gain per length. Summing the photons added over the pulse gives

ds/dz = g₀∫₀^s e^(−s′)ds′ = g₀(1 − e^(−s)).

Multiplication by e^s gives d(e^s − 1)/dz = g₀(e^s − 1), so e^s − 1 grows as exp(g₀z). A weak probe immediately behind the pulse sees the logarithmic gain

ln G₁ = ∫g₀e^(−s)dz = ∫ ds/(e^s − 1) = ln{[1 − e^(−s_out)]/[1 − e^(−s_in)]}.

Take a peak gain of 15 cm⁻¹ at full inversion, a length of 3 mm, no waveguide loss and s_out = 1. Then g₀L = 15 × 0.995 × 0.3 = 4.48, or 19.5 dB, and s_in = 0.0193. Just after the pulse the gain is ln(0.632/0.0191) = 3.50, or 15.2 dB. It returns to 17.9 dB after 1 ps, 18.9 dB after 2 ps and 19.4 dB after 5 ps. The slice example with s = 1 thus describes the output facet, the hardest-hit part of this device.

**The real device and the largest omissions**

For InAs dots in GaAs, dot densities of a few 10¹⁰ cm⁻² per layer and capture or relaxation times from below one to several picoseconds are rough typical values. The example's reservoir density and inversion of 0.995 represent strong pumping; many operating points will be less full. With masses 0.067 and 0.25 m_e the wetting layer itself reaches transparency near n = 0.9×10¹² cm⁻². The electron chemical potential lies 28 meV above its edge at 1×10¹² cm⁻² and 70 meV above it at 2×10¹² cm⁻², comparable to or larger than the few tens of meV by which a thin wetting layer binds electrons below the GaAs edge. At such densities carriers spill into the barrier and stimulated emission in the layer can shorten T_w; neither effect is in the model, so the case n = 2×10¹² cm⁻² is an extrapolation. Its current in the model is about 340 A/cm² per layer, or 3.4 kA/cm² for ten equally fed layers; the main example at 1×10¹² cm⁻² needs 180 A/cm² per layer, or 1.8 kA/cm² for ten. The assumption that moves the recovery time most, among those sized here, is direct capture into the ground level. Real dots have excited levels. Adding one 0.07 eV above the ground level, with twice as many places and a relaxation time of 0.3 ps, reduces the 90% time from 2.34 to 0.82 ps, because a filled store then sits inside the dot. With that store filled, relaxation sets the pace of the refill; if it were slower than capture, the gain would return later than in the direct-capture model.

Holes are usually less deeply bound and heavier. With a depth of 0.10 eV and mass 0.25 m_e, their equilibrium occupation is 0.956 before the pulse and 0.954 after the refill. The gain, proportional to f_e + f_h − 1, then keeps a slow deficit of about 0.2% of its initial value. This is small, but it exceeds the tail found above, which is about 0.02% of the initial gain, so 3×10⁻⁴ should not be read as a device prediction. This estimate gives no hole capture time.

Capture also releases energy. If all the confinement energy stayed in the reservoir electrons without cooling, their temperature would rise from 300 to 377 K and the dot occupation would settle at 0.994 instead of 0.998, a loss of just under 1% of the inversion. If capture varied as n² with the same initial rate, the recovery time would be 2.39 ps; under a train the difference grows, since n = 0.70 would leave 49% of the initial rate rather than 70%.

Pulse length has a larger effect on the depth of the dip. With the same fluence spread over a 0.2 ps pulse, the lowest inversion is 0.457 rather than 0.366, because refilling starts during the pulse. For the same reason a longer pulse of the same fluence removes more pairs. When it is much longer than the capture time the inversion stays near its initial value and D approaches Ss(2f₀ − 1)/2 = 0.050×10¹² cm⁻², about 60% above the short-pulse value, which lowers the supply limit from 31.8 to about 20 GHz. The spread of dot sizes is not sized here. If the pulse empties only the resonant fraction of the dots to the stated depth, the drain is multiplied by that fraction and the supply limit is divided by it.

**What to do about it**

First, set the reservoir density by the recovery time, not by the steady gain. For direct capture and n well above h₀, 90% recovery within t requires approximately Cn ≥ 2.3/t, with n taken under traffic. The density cannot be raised freely: near and above the transparency density of the wetting layer, stimulated emission there and spill into the barrier limit it.

Second, budget the current for the traffic. To hold a mean density n with nearly full dots,

P ≈ n/T_w + S/T_d + BD.

For n = 1.0×10¹² cm⁻² and s = 1, a continuous 10 GHz train adds 3.1×10²⁰ cm⁻² s⁻¹, raising the current from 180 to about 230 A/cm² per layer. At 40 GHz the requirement is about 380 A/cm². These figures use D for pulses much shorter than the capture time; for pulses much longer than it, at the same fluence, they approach about 260 and 500 A/cm². They also assume unchanged lifetimes and full delivery of the current to the reservoir; heating and faster recombination at high density would raise them.

Third, test with long bursts as well as with a pair of pulses. A pulse pair probes capture from a full store. A burst lasting several reservoir lifetimes, here several nanoseconds, tests the supply. As the 30 GHz case shows, the gain before each pulse can stay high while the store runs low, so the recovery time after the last pulse should be measured too. If the gain sags during the burst because the supply is short, more current or less energy per pulse acts on the cause. Faster capture can raise the gain somewhat, but it leaves the supply limit unchanged. The numerical output below gives the values behind these estimates.

Calculated quantities

```
temperature 300 K, kT = 0.02585 eV
dot places S = 0.10e12 cm^-2
reservoir density n = 1.00e12 cm^-2
capture time at this density = 1.00 ps
level depth = 0.15 eV, electron mass = 0.067 m_e
thermal density n_T = 0.7235e12 cm^-2
lifetimes: reservoir 1000 ps, dot 800 ps
escape/capture ratio = 1.013e-03
pair flux P = 1.1247e+21 cm^-2 s^-1
current density per layer = 180.2 A/cm^2
scaled fluence s = 1.0
occupation before, after pulse = 0.99774, 0.68311
inversion before, after pulse = 0.99549, 0.36622
empty places after pulse = 0.03169e12 cm^-2
pairs drained per pulse = 0.03146e12 cm^-2
t = 0.5 ps: f model 0.80648, closed form 0.80715
t = 1.0 ps: f model 0.88090, closed form 0.88206
t = 2.0 ps: f model 0.95377, closed form 0.95555
t = 5.0 ps: f model 0.99527, closed form 0.99758
90% gain recovery time = 2.344 ps
same, current off after pulse = 2.348 ps
reservoir density after refill = 0.96855e12 cm^-2
90% recovery time of reservoir = 2302 ps
unrecovered part of drop at 30 ps, deep = 3.12e-04
same, level at reservoir edge = 3.29e-02
n = 0.03e12 cm^-2: inversion 0.797, h0 = 0.0353e12 cm^-2, t90 = 965.077 ps, formula none (n < h0)
n = 0.25e12 cm^-2: inversion 0.976, h0 = 0.0321e12 cm^-2, t90 = 10.006 ps, formula 8.676 ps
n = 0.50e12 cm^-2: inversion 0.989, h0 = 0.0318e12 cm^-2, t90 = 4.780 ps, formula 4.485 ps
n = 1.00e12 cm^-2: inversion 0.995, h0 = 0.0317e12 cm^-2, t90 = 2.344 ps, formula 2.284 ps
n = 2.00e12 cm^-2: inversion 0.998, h0 = 0.0316e12 cm^-2, t90 = 1.162 ps, formula 1.151 ps
supply limit of pulse rate = 31.8 GHz
train 10 GHz: inversion before pulse 0.9928, n = 0.7020e12 cm^-2
train 30 GHz: inversion before pulse 0.9394, n = 0.1292e12 cm^-2
train 100 GHz: inversion before pulse 0.3216, n = 0.0319e12 cm^-2
predicted n at 10 GHz = 0.6854e12 cm^-2
inversion bound at 100 GHz = 0.3559
amplifier: peak gain 15 /cm, length 3 mm
scaled fluence at input = 0.01929
amplifier gain before pulse = 19.455 dB
amplifier gain 0 ps after pulse = 15.196 dB
amplifier gain 1 ps after pulse = 17.881 dB
amplifier gain 2 ps after pulse = 18.868 dB
amplifier gain 5 ps after pulse = 19.423 dB
excited level: spacing 0.07 eV, relaxation 0.3 ps, places 0.2e12 cm^-2, t90 = 0.818 ps
holes: depth 0.10 eV, mass 0.25 m_e, occupation 0.95568 before, 0.95405 after refill
uncooled reservoir temperature = 377.3 K, dot occupation then 0.99353
capture quadratic in n: t90 = 2.391 ps
pulse of 0.2 ps: lowest inversion = 0.4573
```
